\section*{Quartet ground state of the negative silicon vacancy in SiC}

\section{Result and its conditions}

Removing a silicon atom from SiC leaves four carbon dangling bonds with one electron each. In the negative charge state there are five electrons. In a model with equal hopping $-t$ between the four bonds and an effective on-site repulsion $U$, the ground level for every $t>0$ and $U>0$ is the single quartet
\begin{equation}
{}^4A_2:\qquad u^2v^1e^2,\qquad S=\tfrac32,\qquad E_q=U-3t .
\end{equation}
Here $u$ and $v$ are the lower and upper $a_1$ orbitals and $e$ is the degenerate pair. The lowest doublet is a ${}^2T_1$ level, higher by
\begin{equation}
G=\tfrac12\left[U+4t-\sqrt{(U+4t)^2-4Ut}\,\right].
\label{gap}
\end{equation}
The hexagonal crystal singles out one bond. The model describes this only by a shift $\delta$ of its site energy and keeps all hoppings equal. The quartet then certainly remains lowest for
\begin{equation}
-\tfrac43G<\delta<\tfrac45G .
\label{interval}
\end{equation}

Some such condition is needed. Symmetry and electron count also allow $u^2v^2e^1$, which is a doublet, so the spin is decided by energy.

\section{Model and orbitals}

Site 0 is the carbon atom on the $c$ axis; sites 1, 2, 3 are the basal ones. The four dangling-bond orbitals are taken as real and orthonormal. With $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$ and $n_i=n_{i\uparrow}+n_{i\downarrow}$,
\begin{equation}
H=-t\sum_{i\ne j,\sigma}c^\dagger_{i\sigma}c_{j\sigma}+\delta\,n_0+UD,
\qquad D=\sum_i n_{i\uparrow}n_{i\downarrow}.
\end{equation}

A repulsion $V$ that is equal for all pairs of sites is already included. Since $n_i^2=n_i+2n_{i\uparrow}n_{i\downarrow}$, five electrons give
\begin{equation}
\sum_{i<j}n_in_j=\tfrac12\Big(25-\sum_in_i^2\Big)=\tfrac12(25-5-2D)=10-D .
\end{equation}
Hence $U_0D+V(10-D)=10V+(U_0-V)D$. The constant is dropped, and $U=U_0-V$ is the on-site repulsion $U_0$ less the intersite one.

\textbf{One-electron levels.} A basal combination whose coefficients sum to zero has energy $+t$: on each site the other two coefficients sum to minus its own. There are two such combinations, the $e$ pair. The symmetric basal combination $(1,1,1)/\sqrt3$ has energy $-2t$ and couples to site 0 by $-\sqrt3\,t$. The $a_1$ block and its eigenvalues are
\begin{equation}
\begin{pmatrix}\delta&-\sqrt3t\\-\sqrt3t&-2t\end{pmatrix},\qquad
\varepsilon_{v,u}=\frac{\delta-2t}{2}\pm\sqrt{\Big(\frac{\delta+2t}{2}\Big)^2+3t^2}.
\end{equation}

At $\delta=0$ the root is $2t$, so $\varepsilon_u=-3t$ and $\varepsilon_v=t$. Then $v$ joins $e$ in a threefold $t_2$ level, $4t$ above $u=(1,1,1,1)/2$. For small $\delta$, the weight $3/4$ of $v=(3,-1,-1,-1)/\sqrt{12}$ on site 0 gives $\varepsilon_v\simeq t+3\delta/4$.

\section{Why the quartet is lowest at $\delta=0$}

\subsection{Three holes instead of five electrons}

The four orbitals hold eight electrons, so five electrons are three holes. Define $d^\dagger_{i\sigma}=c_{i\sigma}$. The hopping matrix has zeros on its diagonal and $-t$ elsewhere. The matrix of all ones is $4|u\rangle\langle u|$, so
\begin{equation}
h=t\left(1-4|u\rangle\langle u|\right),\qquad
H=tN-4tN_u+UD,\quad N=5 .
\end{equation}
Let $N_u^h$ be the number of holes in $u$ and $D_h$ the number of sites with two holes. Then $N_u=2-N_u^h$, and
\begin{equation}
D=\sum_i(1-n^h_{i\uparrow})(1-n^h_{i\downarrow})=4-3+D_h=1+D_h .
\end{equation}
Substitution gives
\begin{equation}
H=5t-4t(2-N_u^h)+U(1+D_h)=U-3t+4tN_u^h+UD_h .
\label{positive}
\end{equation}

Both operators on the right are non-negative. No state can therefore lie below $U-3t$. Three holes of parallel spin in the three $t_2$ orbitals have $N_u^h=0$, and by the Pauli principle $D_h=0$. This quartet reaches the bound.

\subsection{No other state reaches the bound}

A competing state $\Phi$ must also have all holes in $t_2$ and no doubly occupied site. Expand it in the independent, though not orthogonal, $t_2$ combinations
\begin{equation}
\chi_i=(\text{site }i)-(\text{site }0),\qquad i=1,2,3 .
\end{equation}
Only $\chi_i$ contains site $i$. The condition $d_{i\downarrow}d_{i\uparrow}\Phi=0$ for $i=1,2,3$ thus removes every term with two holes in the same $\chi_i$. Each $\chi_i$ must hold one hole:
\begin{equation}
\Phi=\sum_{\sigma_1\sigma_2\sigma_3}C_{\sigma_1\sigma_2\sigma_3}\,
\chi^\dagger_{1\sigma_1}\chi^\dagger_{2\sigma_2}\chi^\dagger_{3\sigma_3}|\text{no hole}\rangle .
\end{equation}

Site 0 remains. It has amplitude $-1$ in every $\chi_i$. When $d_{0\downarrow}d_{0\uparrow}$ removes the holes from $\chi_1$ and $\chi_2$, the term with spins $\uparrow\downarrow$ gives $(-1)^2=+1$. For $\downarrow\uparrow$, the up-spin operator first passes $\chi_1^\dagger$, which adds a minus sign. Therefore
\begin{equation}
C_{\uparrow\downarrow\sigma}-C_{\downarrow\uparrow\sigma}=0 .
\end{equation}
The other two pairs give the same condition. The amplitudes are symmetric under every exchange of spins, and symmetric states of three spins $\tfrac12$ have $S=\tfrac32$. The ground level is this one quartet, with its four values of $M$.

In physical terms, parallel holes avoid each other at no kinetic cost because the $t_2$ level is degenerate. Holes with lower total spin must either meet on a site or enter $u$, at a cost of $4t$ per hole.

\subsection{Orbital symmetry}

Take the member with $M=\tfrac32$. Four up electrons fill all four orbitals, and one down electron is in $u$:
\begin{equation}
|\Psi\rangle=c^\dagger_{u\downarrow}\,c^\dagger_{0\uparrow}c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}c^\dagger_{3\uparrow}|0\rangle .
\end{equation}
The filled up shell may equally be written with $u,v,e_x,e_y$, so the configuration is $u^2v^1e^2$. A symmetry operation permutes the sites and multiplies the up shell by the sign of the permutation; $u$ is unchanged. A vertical mirror exchanges two basal sites and gives $-1$. A threefold rotation is an even permutation and gives $+1$. These are the characters of $A_2$ in $C_{3v}$. The labels refer to the orbital part, with the spin not rotated.

\section{Quartets with the axial shift}

For any $\delta$, a state with $M=\tfrac32$ has one up electron on every site. Wherever the down electron goes, it makes one doubly occupied site, so $D=1$. The up shell contributes the trace of the one-electron matrix, which is $\delta$. The four quartets thus have energies
\begin{equation}
E_k=U+\delta+\varepsilon_k,\qquad k=u,v,e_x,e_y,
\label{quartets}
\end{equation}
where $k$ is the doubly occupied orbital. In this model the spin-conserving excitations equal orbital energy differences: $\varepsilon_v-\varepsilon_u$ leads to another ${}^4A_2$ and $\varepsilon_e-\varepsilon_u$ to a ${}^4E$.

\section{The doublets and the gap}

\subsection{Matrix elements of the repulsion}

Return to $\delta=0$. Choose $t_2$ orbitals $x,y,z$ with amplitudes $\pm\tfrac12$ on all sites, for example $x=(1,1,-1,-1)/2$. For any two of the four orbitals $a,b$, including $u$,
\begin{equation}
\sum_i a_i^2b_i^2=4\cdot\tfrac1{16}=\tfrac14 .
\end{equation}
This one number is the direct, exchange and pair-transfer element of $D_h$. Three cases are needed.

\textbf{Three different orbitals.} With $M=\tfrac12$, one of three holes has spin down. It meets two up holes, so the diagonal element is $\tfrac12$. Exchange connects the three states with $-\tfrac14$. The symmetric combination has $\tfrac12-\tfrac24=0$ and is the quartet. The two doublets have $\tfrac12+\tfrac14=\tfrac34$.

\textbf{A pair and a single hole in $t_2$.} The diagonal element of $x^2y$ is again $\tfrac12$, and pair transfer to $z^2y$ adds $\pm\tfrac14$. The combination $(x^2-z^2)y$, of symmetry $T_1$, has $\tfrac14$; $(x^2+z^2)y$, of symmetry $T_2$, has $\tfrac34$.

\textbf{Pairs together with $u$.} For a $t_2$ pair plus one hole in $u$, pair transfer links $x^2,y^2,z^2$. The sum has $\tfrac12+\tfrac24=1$ (${}^2A_1$) and the differences have $\tfrac14$ (${}^2E$). Two holes in $u$ and one in $t_2$ have $\tfrac12$ (${}^2T_2$).

The diagonal elements, listed by number of holes in $u$, are
\begin{equation}
\begin{array}{lccc}
 & N_u^h=0 & 1 & 2\\
{}^2T_1 & 1/4 & 3/4 & -\\
{}^2E & 3/4 & 1/4 & -\\
{}^2T_2 & 3/4 & 3/4 & 1/2\\
{}^2A_1 & - & 1 & -
\end{array}
\end{equation}

\subsection{Off-diagonal elements without further integrals}

Three holes can doubly occupy at most one site, so $D_h$ has only the eigenvalues 0 and 1. It is a projector in each symmetry block. In the first three blocks its trace is one less than the dimension, so exactly one eigenvalue is 0. Hence
\begin{equation}
D_h=1-ww^{T},\qquad w_k^2=1-(D_h)_{kk},
\end{equation}
with $k=N_u^h$. Measured from the quartet, the block Hamiltonian is $4t\,\mathrm{diag}(k)+U(1-ww^T)$. For ${}^2T_1$, $w^2=(\tfrac34,\tfrac14)$, and the block has
\begin{equation}
\text{trace}=U+4t,\qquad
\det=\tfrac U4\left(4t+\tfrac{3U}4\right)-\tfrac{3U^2}{16}=Ut .
\end{equation}
The lower root is Eq.~\eqref{gap}. For ${}^2E$ the trace is the same and the determinant is $\tfrac{3U}4(4t+\tfrac U4)-\tfrac{3U^2}{16}=3Ut$, so $12Ut$ replaces $4Ut$ under the root.

\subsection{Why ${}^2T_1$ is the lowest doublet}

An eigenvalue $x$ of a block satisfies
\begin{equation}
\frac1U=F(x)=\sum_k\frac{w_k^2}{U+4tk-x}.
\end{equation}
For $x<U$ each term grows with $x$. $F$ rises from 0 to infinity, so each block has one root below $U$. At fixed $x$ the terms fall with $k$, so weight at small $k$ makes $F$ larger and the root lower. The weights are $(\tfrac34,\tfrac14,0)$ for ${}^2T_1$, $(\tfrac14,\tfrac34,0)$ for ${}^2E$ and $(\tfrac14,\tfrac14,\tfrac12)$ for ${}^2T_2$. Each step in this list moves weight to larger $k$, so the lowest roots are ordered
\begin{equation}
{}^2T_1<{}^2E<{}^2T_2 .
\end{equation}
The ${}^2A_1$ level lies at $U+4t$, above all three.

\subsection{Weak and strong repulsion}

Multiplying Eq.~\eqref{gap} above and below by the conjugate sum gives
\begin{equation}
G=\frac{2Ut}{U+4t+\sqrt{U^2+4Ut+16t^2}} .
\end{equation}
For $U\ll t$ the denominator tends to $8t$ and $G\to U/4$: this is Hund's coupling within a half-filled $t_2$ shell. For $U\gg t$ it tends to $2U$ and $G\to t$. Double occupation of a site by holes is then excluded, and the quartet wins by its lower kinetic energy. Raising $U$ without limit therefore cannot raise the gap above a value set by hopping.

\section{When the quartet is lost}

In a doublet the axial site holds between 0 and 2 electrons, so the shift changes the lowest doublet energy by at least $\min(0,2\delta)$. The undistorted quartet has one up electron and a quarter of the down electron there, $\langle n_0\rangle=\tfrac54$. Used as a trial state, it shows that the quartet energy changes by at most $5\delta/4$. The gap obeys
\begin{align}
\delta>0:&\quad E_d-E_q\ge G-\tfrac54\delta,\\
\delta<0:&\quad E_d-E_q\ge G-2|\delta|+\tfrac54|\delta|=G-\tfrac34|\delta| .
\end{align}
Requiring a positive right-hand side gives Eq.~\eqref{interval}. The condition is sufficient, not necessary.

Far outside it a doublet does win. For large positive $\delta$ the quartet must keep an up electron on the costly axial site, while a doublet can put all five electrons on the basal sites. For large negative $\delta$ the axial site is full and three electrons remain on three basal sites. Parallel spins block hopping among those sites, whereas a doublet can lower its energy by it.

The sign of $t$ also matters. For $t<0$ the $t_2$ level lies below $u$, and the lowest quartet has energy $U-|t|$. The doublet $t_2^5$ has two holes in $u$ and one in $t_2$, hence $D=1+\tfrac12$ and mean energy $\tfrac32U-5|t|$. This is below the quartet whenever $U<8|t|$.

\section{Worked example: a near-infrared centre in 4H-SiC}

Rough values are $t=0.35$ eV, $U=2$ eV and $\delta=-0.03$ eV. The hopping is chosen so that $4t=1.4$ eV, which places the optical transition near $0.9\ \mu$m. That wavelength is thus an input.

The orbital energies are $\varepsilon_u=-1.058$, $\varepsilon_v=0.328$ and $\varepsilon_e=0.350$ eV. Equation~\eqref{quartets} gives the ground energy
\begin{equation}
2.000-0.030-1.058=0.912\ \text{eV}.
\end{equation}
Diagonalizing the five-electron Hamiltonian gives the same energy, with $S(S+1)=3.75$, occupations $2,1,1,1$ for $u,v,e,e$, and characters $-1$ (mirror) and $+1$ (threefold). The transitions are $u\to v$ at 1.385 eV (895 nm) and $u\to e$ at 1.408 eV.

Filling orbitals from below would put two electrons in $v$, which lies 0.022 eV under $e$. The repulsion decides otherwise. At $\delta=0$,
\begin{equation}
G=\tfrac12\left[3.40-\sqrt{11.56-2.80}\right]=0.220\ \text{eV},
\end{equation}
ten times the orbital splitting; diagonalization gives the same value. The next doublets are at 0.81 eV (${}^2E$) and 1.04 eV (${}^2T_2$), so all three of these doublet levels lie between the ground quartet and the excited quartets at $4t=1.4$ eV. With $\delta=-0.03$ eV the gap is 0.217 eV.

The guaranteed interval, with its limits rounded inward, is $-0.293<\delta<0.176$ eV. Following the lowest levels outward from $\delta=0$ at fixed $t$ and $U$, the quartet is first lost at $-0.96$ and $+1.77$ eV. The assumed shift is far inside both ranges. Reversing the sign of $t$ at $\delta=0$ puts a doublet 0.82 eV below the lowest quartet.

\subsection{Size of neglected effects}

\textbf{Choice of $U$.} With $t$ and $\delta$ fixed, the gap is 0.15 eV for $U=1$ eV and 0.27 eV for $U=4$ eV. It changes by less than a factor of two while $U$ changes by four.

\textbf{Lattice relaxation.} The orbitally degenerate ${}^2T_1$ level can gain energy by distortion. For an estimate, the four carbon atoms, 0.33 nm apart, move against springs of 700 eV/nm$^2$, and the hopping decays with distance over 0.05 nm. These are rough values. A constant crystal force balances the undistorted quartet at $\delta=0$. This estimate is meaningful only for small displacements: at large inward displacements the exponentially growing hopping overcomes the harmonic springs and the model collapses unphysically, so the search is limited to 0.03 nm per coordinate. The best local minimum found near the undistorted geometry lowers the doublet by 0.024 eV and the quartet by a negligible 0.00002 eV. The gap falls from 0.217 to 0.193 eV.

\textbf{Other interactions.} A direct exchange of 0.02 eV between each pair of bonds, with the equal pair-transfer term, raises the unrelaxed gap to 0.275 eV. An extra repulsion of 0.05 eV between axial and basal sites lowers it to 0.206 eV.

\textbf{Temperature and spin--orbit coupling.} At 300 K the thermal energy is 0.0259 eV, and the unrelaxed levels give a doublet population of $3\times10^{-4}$. A rough spin--orbit energy of 0.0015 eV mixes doublets into the quartet with a weight of at most about $(0.0015/0.217)^2\approx5\times10^{-5}$. This upper estimate uses the gap to the nearest doublet. In tetrahedral symmetry the orbital part of the spin--orbit operator transforms as $T_1$, and $A_2\times T_1=T_2$, so the only doublets it links to ${}^4A_2$ are the higher ${}^2T_2$ levels, and the weight is smaller.

\subsection{Comparison with the real defect}

The negative silicon vacancy in 4H-SiC does have a spin-$\tfrac32$ ground state, and its zero-phonon lines lie near $0.9\ \mu$m, at slightly different wavelengths for the two inequivalent lattice sites. The model accounts for the spin and for two close quartet transitions at a given site. It does not predict the wavelength, nor the splitting and order of the two transitions, which follow from the assumed $\delta$ and the equal hoppings. It also omits relaxation after excitation. The doublet gap of about 0.2 eV is a model estimate. In the real crystal the dangling bonds spread into the back bonds, and $u$ can mix with valence-band states, so four isolated orbitals are an approximation. The variations above, taken one at a time, move the gap between about 0.15 and 0.28 eV, and applied together (a small $U$ with relaxation, or a large $U$ with direct exchange) they move it somewhat outside these limits; the effects of band mixing, of unequal axial and basal hopping, and of hopping that depends on occupation are not included in this range. The remaining digits are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
hopping t = 0.35 eV
effective repulsion U = 2.00 eV
axial site energy delta = -0.030 eV
orbital u = -1.0576 eV
orbital v = 0.3276 eV
orbital e = 0.3500 eV
e minus v = 0.0224 eV
ground energy = 0.9124 eV
ground S(S+1) = 3.7500
mirror character = -1.0000
threefold character = 1.0000
occupations u, v, e, e = 2.0000 1.0000 1.0000 1.0000
quartet u->v = 1.3852 eV
quartet u->v wavelength = 895.0 nm
quartet u->e = 1.4076 eV
Td gap to 2T1, diagonalized = 0.2201 eV
Td gap to 2T1, formula = 0.2201 eV
Td gap to 2E, formula = 0.8112 eV
Td gap to lowest 2T2, 3x3 block = 1.0419 eV
Td gap to 2A1, formula = 3.4000 eV
C3v gap to lowest doublet = 0.2169 eV
C3v gap for U = 1.0 eV: 0.1533 eV
C3v gap for U = 4.0 eV: 0.2694 eV
Td doublet minus quartet for t = -0.35 eV: -0.8200 eV
sufficient lower limit of delta = -0.2935 eV
sufficient upper limit of delta = 0.1761 eV
quartet lost at negative delta = -0.9596 eV
quartet lost at positive delta = 1.7695 eV
rough C-C distance = 0.33 nm
rough hopping decay length = 0.05 nm
rough stiffness per atom = 700 eV/nm^2
quartet relaxation gain = 0.00002 eV
doublet relaxation gain = 0.02417 eV
gap after relaxation = 0.1927 eV
rough direct exchange K = 0.020 eV
gap with direct exchange = 0.2751 eV
rough extra axial-basal repulsion = 0.050 eV
gap with unequal repulsion = 0.2063 eV
temperature = 300 K
thermal energy = 0.02585 eV
thermal doublet fraction = 3.06e-04
rough spin-orbit energy = 0.0015 eV
spin-orbit mixing weight, order = 4.8e-05
\end{verbatim}
